# Why Exchange Enhancement Breaks the Korringa Ratio: Moriya's RPA Correction: verification in Python

```python
# Moriya's RPA correction to the Korringa relation.
# Result under test: Kor(alpha) = S/(K^2 T1 T) = (1-alpha)^2 * R,
#   R = int_0^1 2x dx/(1-alpha F(x))^2,  S = hbar ge^2/(4 pi kB gn^2),
# x = q/2kF, F = static 3D Lindhard function, alpha = U N, N = DOS per spin.
# chi0(q,z) = sum_k (f_k-f_{k+q})/(e_{k+q}-e_k-z), chi = chi0/(1-U chi0).
# Gas units: kF = 1, EF = 1 (e = k^2), chi0 in units of N. Lattices: hopping = 1.
import numpy as np, mpmath as mp
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.linalg import expm
from pyscf.dft import libxc
pi = np.pi

def gl(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(a+b)+0.5*(b-a)*t, 0.5*(b-a)*w
def fermi(e, mu, t): return expit((mu-e)/t)
def F(x):
    x = np.asarray(x, float)
    return 0.5+(1-x*x)/(4*x)*np.log(np.abs(1+x)/np.maximum(np.abs(1-x), 1e-300))
def chi3(q, z):
    x, u = q/2, z/(2*q)
    g = lambda a: (1-a*a)*(np.log(a+1)-np.log(a-1))
    return 0.5+(g(x-u)+g(x+u))/(8*x)
def chi2(q, z):
    x, u = q/2, z/(2*q)
    g = lambda a: np.sqrt(a-1)*np.sqrt(a+1)
    return 1-(g(x-u)+g(x+u))/(2*x)
def partial_R(al, xm, rng=0.0):
    return quad(lambda x: 2*x/(1-al*F(x)/(1+rng*x*x))**2, 0, xm, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
def Kor(al): return (1-al)**2*partial_R(al, 1.0)
def median_x(al): return brentq(lambda y: partial_R(al, y)-0.5*partial_R(al, 1.0), 0.01, 1)

# closed forms against the k-space definition
k, wk = gl(0, 1, 200); m, wm = gl(-1, 1, 200); ph = 2*pi*np.arange(600)/600
for q in (0.4, 1.3, 2.6):
    z = 0.3+0.4j
    D = q*q+2*q*np.outer(k, m)
    assert abs((wk*k*k)@(1/(D-z)+1/(D+z))@wm-chi3(q, z)) < 1e-8
    D = q*q+2*q*np.outer(k, np.cos(ph))
    assert abs(2*(wk*k)@(1/(D-z)+1/(D+z)).mean(axis=1)-chi2(q, z)) < 1e-8
    st = quad(lambda p: p/q*np.log(abs((q+2*p)/(q-2*p))), 0, 1, points=[q/2] if q < 2 else None)[0]
    assert abs(st-F(q/2)) < 1e-7
nn = np.arange(1, 400)
for x in (0.1, 0.5, 0.9):
    assert abs(np.sum(x**(2*nn)/(4*nn**2-1))-(1-F(x))) < 1e-12
    assert abs(chi2(2*x, 1e-9j).real-1) < 1e-7      # flat static 2D function

# Im chi0 from the energy delta function at finite temperature
tg, wg = np.polynomial.legendre.leggauss(200)
def im_def(q, w, mu, t):
    e0 = ((w-q*q)/(2*q))**2; e1 = max(e0, mu)+40*t
    e = 0.5*(e0+e1)+0.5*(e1-e0)*tg
    return pi/(4*q)*0.5*(e1-e0)*(wg@(fermi(e, mu, t)-fermi(e+w, mu, t)))
for q in (0.5, 1.5, 2.0, 2.2):
    assert abs(im_def(q, 1e-5, 1, 0.05)/(pi*1e-5/(4*q)*fermi(q*q/4, 1, 0.05))-1) < 1e-3
# golden-rule double sum against the q-sum of Im chi0 with the thermal factor
w, t = 0.03, 0.05
gold = quad(lambda e: np.sqrt(e*(e+w))*fermi(e, 1, t)*fermi(-e-w, -1, t), 0, 4, points=[1.0], epsabs=1e-12)[0]
qsum = quad(lambda q: 2*q*q*im_def(q, w, 1, t)/pi, 1e-4, 4, points=[0.02, 0.1, 2.0], epsabs=1e-11, limit=200)[0]
assert abs(qsum/(1-np.exp(-w/t))/gold-1) < 1e-5

# RPA against noncollinear Hartree-Fock and real-time TDHF on a Hubbard ring
L, U, T, mu, h = 12, 1.5, 0.5, -0.5, 1e-4
hop = -(np.roll(np.eye(L), 1, 0)+np.roll(np.eye(L), -1, 0))
H0 = np.kron(np.eye(2), hop).astype(complex); up = np.arange(L); dn = up+L
def thermal(H):
    e, v = np.linalg.eigh(H); return (v*fermi(e, mu, T))@v.conj().T
rho0 = thermal(H0); n0 = rho0[0, 0].real
def Hmf(r):
    H = H0.copy()
    H[up, up] += U*(r[dn, dn].real-n0); H[dn, dn] += U*(r[up, up].real-n0)
    H[up, dn] -= U*r[up, dn]; H[dn, up] -= U*r[dn, up]
    return H
ek = -2*np.cos(2*pi*up/L); fk = fermi(ek, mu, T)
for j in (0, 2, 6):
    c = np.cos(2*pi*j*up/L); V = np.zeros_like(H0); V[up, dn] = V[dn, up] = -h*c/2
    r = rho0
    for _ in range(150): r = thermal(Hmf(r)+V)
    d = np.roll(ek, -j)-ek; deg = abs(d) < 1e-9
    c0 = np.mean(np.where(deg, fk*(1-fk)/T, (fk-np.roll(fk, -j))/np.where(deg, 1, d)))
    scf = (r[up, dn].real@c)/(c@c)/h
    assert abs(scf/(0.5*c0/(1-U*c0))-1) < 1e-5
    if j == 0: print(f"ring static chi_xx(q=0): SCF {scf:.5f}, RPA {0.5*c0/(1-U*c0):.5f}, bare {0.5*c0:.5f} (1/t)")
Sx = np.zeros_like(H0); Sx[0, L] = Sx[L, 0] = 0.5
kick = expm(1j*h*Sx); r = kick@rho0@kick.conj().T
def rhs(r):
    H = Hmf(r); return -1j*(H@r-r@H)
dt, ns = 0.02, 4000; sx = np.empty(ns+1); sx[0] = r[0, L].real
for i in range(ns):
    a = rhs(r); b = rhs(r+dt/2*a); c = rhs(r+dt/2*b); d = rhs(r+dt*c)
    r = r+dt/6*(a+2*b+2*c+d); sx[i+1] = r[0, L].real
sw = np.ones(ns+1); sw[1:-1:2] = 4; sw[2:-1:2] = 2
for z in (0.3+0.2j, 1.5+0.2j):
    td = dt/3*np.sum(sw*sx*np.exp(1j*z*dt*np.arange(ns+1)))/h
    c0 = np.array([np.mean((fk-np.roll(fk, -j))/(np.roll(ek, -j)-ek-z)) for j in range(L)])
    rp = 0.5*np.mean(c0/(1-U*c0))
    assert abs(td/rp-1) < 1e-4
print(f"ring local chi_xx(z=1.5+0.2i): TDHF {td:.5f}, RPA q-sum {rp:.5f} (1/t)")

# full Im[chi0/(1-alpha chi0)] at finite frequency, integrated over q, no expansion
def R_full(al, w, dim):
    e0, e1, e2, e3 = np.sqrt(1+w)-1, 1-np.sqrt(1-w), 1+np.sqrt(1-w), 1+np.sqrt(1+w)
    g = np.geomspace(w*1e-3, 1-e1, 70)
    ed = np.concatenate(([e0/10, e0, e1], e1+g, (e2-g)[::-1][1:], [e2, e3, 3.0, 6.0]))
    tot = 0.0
    for a, b in zip(ed[:-1], ed[1:]):
        q, wq = gl(a, b, 30); c = (chi3 if dim == 3 else chi2)(q, w*(1+1e-9j))
        tot += wq@(2*q**(dim-1)*(c/(1-al*c)).imag/(pi*w))
    return tot
print("alpha  Kor   full-omega  lower  upper   R      Kor(2D)")
for al in (0.0, 0.2, 0.5, 0.8, 0.9):
    kf3, kf2, km = (1-al)**2*R_full(al, 1e-4, 3), (1-al)**2*R_full(al, 1e-5, 2), Kor(al)
    lo, hi = (1-al)/(1-al/2), (1-al)/(1-2*al/3)
    assert abs(kf3/km-1) < 1e-4 and abs(kf2-1) < 1e-3 and lo-1e-9 <= km <= hi+1e-9
    print(f"{al:.1f}  {km:.4f}  {kf3:.4f}  {lo:.4f}  {hi:.4f}  {km/(1-al)**2:.3f}  {kf2:.4f}")
meanF = quad(lambda x: 2*x*F(x), 0, 1)[0]; slope = (Kor(1e-3)-Kor(-1e-3))/2e-3
assert abs(meanF-(1+2*np.log(2))/3) < 1e-8 and abs(slope+4/3*(1-np.log(2))) < 1e-5
print(f"<F> = {meanF:.4f}, dKor/dalpha at 0 = {slope:.4f}")
mp.mp.dps = 25
def rest(eps):
    eps = mp.mpf(eps); al = 1-eps
    Fm = lambda x: mp.mpf(0.5) if x >= 1 else 0.5+(1-x*x)*mp.atanh(x)/(2*x)
    R = mp.quad(lambda x: 2*x/(1-al*Fm(x))**2, [0, 1e-4, 1e-3, 3e-3, 1e-2, 3e-2, 0.1, 0.5, 1])
    return R-3/(al*eps), R*eps/3
(r5, lead), (r6, _) = rest('1e-5'), rest('1e-6'); lg = float((r6-r5)/mp.log(10))
assert abs(lead-1) < 1e-3 and abs(lg+18/5) < 5e-3
print(f"eps=1e-5: R eps/3 = {float(lead):.5f}; coefficient of ln(1/eps) = {lg:.3f}")
k3 = 0.25*partial_R(0.5, 1.0, 1.0)
k2 = 0.25*quad(lambda th: 2/pi/(1-0.5/(1+np.sin(th)**2))**2, 0, pi/2)[0]
assert k3 < Kor(0.5) and k2 < 0.99
print(f"U(q)=U/(1+x^2), alpha=0.5: Kor(3D) = {k3:.4f}, Kor(2D) = {k2:.4f}")
print(f"median q/2kF of the rate: alpha=0 {median_x(0.0):.3f}, alpha=0.9 {median_x(0.9):.3f}")

# nested control: half-filled square lattice
M, Tl, Ul = 256, 0.1, 1.0
kk = 2*pi*np.arange(M)/M; E = -2*(np.cos(kk)[:, None]+np.cos(kk)[None, :])
corr = lambda a, b: np.fft.ifft2(np.conj(np.fft.fft2(a))*np.fft.fft2(b)).real/M**2
X = sum(wt*corr(np.exp(E*tau-np.logaddexp(0, E/Tl)), np.exp(-E*tau-np.logaddexp(0, -E/Tl)))
        for tau, wt in zip(*gl(0, 1/Tl, 64)))
fl = fermi(E, 0, Tl); small = abs(E) < 1e-9
XQ = np.mean(np.where(small, 1/(4*Tl), np.tanh(E/(2*Tl))/(2*np.where(small, 1, E))))
assert abs(X[0, 0]-np.mean(fl*(1-fl))/Tl) < 1e-8 and abs(X[M//2, M//2]-XQ) < 1e-8 and Ul*X.max() < 1
print(f"square lattice T={Tl} t, U={Ul} t: chi0(0) = {X[0,0]:.3f}, chi0(pi,pi) = {XQ:.3f} (1/t)")
for sg in (0.05, 0.08):
    W = 0
    for e in np.arange(-1, 1.001, 0.025):
        A = np.exp(-0.5*((E-e)/sg)**2); W = W+corr(A, A)/np.cosh(e/(2*Tl))**2
    ratio = np.sum(W*((1-Ul*X[0, 0])/(1-Ul*X))**2)/np.sum(W)
    assert ratio > 1.05
    print(f"  broadening {sg} t: Kor(U)/Kor(0) = {ratio:.2f}")

# worked example: electron gas, adiabatic LSDA spin kernel (atomic units, then SI)
rs, P, gn, Tk = 4.0, 100.0, 2*pi*10e6, 300.0
n = 3/(4*pi*rs**3); kF = (3*pi*pi*n)**(1/3); Nau = kF/(2*pi*pi)
def xc(code, a, b, d): return libxc.eval_xc(code, (np.array([a]), np.array([b])), spin=1, deriv=d)
def kernel(code):
    f = np.asarray(xc(code, n/2, n/2, 2)[2][0]).reshape(-1); return f[0], f[1]
fuu, fud = kernel('LDA_X,LDA_C_PW'); al = Nau*(fud-fuu)
xu, xd = kernel('LDA_X,'); alx = Nau*(xd-xu)
assert abs(alx-1/(pi*kF)) < 1e-8
Ts = lambda s: 0.3*(6*pi*pi)**(2/3)*(((n+s)/2)**(5/3)+((n-s)/2)**(5/3))
Et = lambda s: Ts(s)+n*float(np.ravel(xc('LDA_X,LDA_C_PW', (n+s)/2, (n-s)/2, 0)[0])[0])
s = 2e-3*n
assert abs((Et(s)-Et(0))/(Ts(s)-Ts(0))-(1-al)) < 1e-5
a0 = C.physical_constants['Bohr radius'][0]; Eh = C.physical_constants['Hartree energy'][0]
ge = abs(C.physical_constants['electron gyromag. ratio'][0])
EF = kF*kF/2*Eh; N = Nau/(Eh*a0**3); t = C.k*Tk/EF
A = 2*C.mu_0/3*ge*gn*C.hbar**2*P; S = C.hbar*ge**2/(4*pi*C.k*gn**2)
chiP = C.mu_0*(ge*C.hbar)**2*N/2; K0 = A*ge*N/(2*gn)
mu = brentq(lambda y: quad(lambda e: np.sqrt(e)*fermi(e, y, t), 0, 2, points=[1.0], epsabs=1e-13)[0]-2/3, 0.9, 1.1)
rate0 = 2*(2*pi/C.hbar)*(A/2)**2*N*N*EF*quad(lambda e: e*fermi(e, mu, t)*fermi(-e, -mu, t), 0.5, 1.5, points=[1.0], epsabs=1e-13)[0]
assert abs(S*rate0/(K0**2*Tk)-1) < 1e-3          # free Korringa product from the golden rule
R = partial_R(al, 1.0); kor = Kor(al); K = K0/(1-al); T1T0 = S/K0**2; T1T = T1T0/R
assert abs((1-al)**2*R_full(al, 1e-4, 3)/kor-1) < 1e-4
e = mu+t*np.linspace(-28, 28, 1401); we = 1/np.cosh((e-mu)/(2*t))**2; we /= we.sum()
RT = 0.0; X0 = we@np.sqrt(e)
for a, b in ((0, 1.7), (1.7, 2.3)):
    q, wq = gl(a, b, 200); Xq = (np.sqrt(e)*F(q[:, None]/(2*np.sqrt(e))))@we
    RT += wq@(q/2*fermi(q*q/4, mu, t)/(1-al*Xq)**2)
korT = RT*(1-al*X0)**2/X0**2
assert abs(korT/kor-1) < 1e-3
print(f"inputs: rs = {rs} bohr, P = {P}, gn/2pi = {gn/2/pi/1e6:.1f} MHz/T, T = {Tk} K")
print(f"ge/2pi = {ge/2/pi/1e6:.1f} MHz/T")
print(f"n = {n:.6f} bohr^-3, kF = {kF:.4f} 1/bohr, N = {Nau:.5f} /(Ha bohr^3)")
print(f"EF = {EF/C.e:.3f} eV, TF = {EF/C.k:.0f} K, T/TF = {t:.5f}")
print(f"f_uu = {fuu:.3f}, f_ud = {fud:.3f}, U = {fud-fuu:.3f} Ha bohr^3")
print(f"alpha = {al:.4f} (exchange only {alx:.4f}), 1/(1-alpha) = {1/(1-al):.4f}, squared {1/(1-al)**2:.4f}")
print(f"N = {N:.4e} /(J m^3), A = {A:.4e} J m^3, Pauli chi (SI) = {chiP:.4e}")
print(f"S = {S:.4e} s K")
print(f"K0 = {K0*1e6:.1f} ppm, K = {K*1e6:.1f} ppm")
print(f"enhancement 1/(1-alpha F)^2 at x=0.5: {1/(1-al*F(0.5))**2:.4f}, at x=1: {1/(1-al*F(1.0))**2:.4f}")
print(f"R = {R:.4f}, Kor = {kor:.4f}, Kor at 300 K = {korT:.4f}")
print(f"bounds {(1-al)/(1-al/2):.4f} .. {(1-al)/(1-2*al/3):.4f}, linear estimate {1+slope*al:.4f}")
print(f"T1T free = {T1T0:.3f} s K, RPA = {T1T:.3f} s K, S/K^2 = {S/K**2:.3f} s K")
print(f"T1 free = {T1T0/Tk*1e3:.2f} ms, RPA = {T1T/Tk*1e3:.2f} ms; K^2 T1 T/S = {K*K*T1T/S:.4f}")
print(f"median q/2kF of the rate = {median_x(al):.3f}")
print(f"(1-alpha)^2 = {(1-al)**2:.4f}; alpha wrongly read from Kor=(1-a)^2: {1-np.sqrt(kor):.4f}")
print("all good")
```

Output:

```
ring static chi_xx(q=0): SCF 0.12575, RPA 0.12575, bare 0.09131 (1/t)
ring local chi_xx(z=1.5+0.2i): TDHF 0.13734+0.14805j, RPA q-sum 0.13734+0.14805j (1/t)
alpha  Kor   full-omega  lower  upper   R      Kor(2D)
0.0  1.0000  1.0000  1.0000  1.0000  1.000  1.0000
0.2  0.9078  0.9078  0.8889  0.9231  1.418  1.0000
0.5  0.7148  0.7148  0.6667  0.7500  2.859  1.0000
0.8  0.3951  0.3951  0.3333  0.4286  9.877  1.0000
0.9  0.2307  0.2307  0.1818  0.2500  23.072  1.0000
<F> = 0.7954, dKor/dalpha at 0 = -0.4091
eps=1e-5: R eps/3 = 0.99987; coefficient of ln(1/eps) = -3.600
U(q)=U/(1+x^2), alpha=0.5: Kor(3D) = 0.5233, Kor(2D) = 0.6349
median q/2kF of the rate: alpha=0 0.707, alpha=0.9 0.423
square lattice T=0.1 t, U=1.0 t: chi0(0) = 0.264, chi0(pi,pi) = 0.677 (1/t)
  broadening 0.05 t: Kor(U)/Kor(0) = 1.28
  broadening 0.08 t: Kor(U)/Kor(0) = 1.27
inputs: rs = 4.0 bohr, P = 100.0, gn/2pi = 10.0 MHz/T, T = 300.0 K
ge/2pi = 28025.0 MHz/T
n = 0.003730 bohr^-3, kF = 0.4798 1/bohr, N = 0.02431 /(Ha bohr^3)
EF = 3.132 eV, TF = 36345 K, T/TF = 0.00825
f_uu = -22.892, f_ud = -7.729, U = 15.163 Ha bohr^3
alpha = 0.3685 (exchange only 0.6634), 1/(1-alpha) = 1.5837, squared 2.5080
N = 3.7623e+46 /(J m^3), A = 1.0308e-53 J m^3, Pauli chi (SI) = 8.1515e-06
S = 4.7739e-06 s K
K0 = 543.4 ppm, K = 860.6 ppm
enhancement 1/(1-alpha F)^2 at x=0.5: 2.2689, at x=1: 1.5028
R = 2.0307, Kor = 0.8097, Kor at 300 K = 0.8096
bounds 0.7741 .. 0.8371, linear estimate 0.8492
T1T free = 16.165 s K, RPA = 7.960 s K, S/K^2 = 6.446 s K
T1 free = 53.88 ms, RPA = 26.53 ms; K^2 T1 T/S = 1.2350
median q/2kF of the rate = 0.665
(1-alpha)^2 = 0.3987; alpha wrongly read from Kor=(1-a)^2: 0.1002
all good
```
